# In-plane heavy-hole mass of a hard-wall (001) quantum well: a numerical check

```python
"""Band-edge in-plane mass of the lowest heavy-hole subband HH1, hard-wall (001) well.

Result under test, with g1, g2, g3 the Luttinger parameters,
gh = g1 - 2 g2, gl = g1 + 2 g2, rho = sqrt(gh/gl):
  m0/m = g1 + g2 - (192 g3^2/pi^2) sum_{n even} n^2/((n^2-1)^2 (gl n^2 - gh))
       = g1 + g2 - 3 g3^2/g2 + 3 g3^2/(pi g2^2) sqrt(gl gh) cot(pi rho/2).
Hole energies are positive upward. Lengths are in nm, energies in eV.
The reference values come from diagonalizing the full multiband Hamiltonian
in a polynomial basis whose members vanish at the ends of the box.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2


def closed_inverse_mass(g1, g2, g3):
    gh, gl = g1 - 2 * g2, g1 + 2 * g2
    cot = 1 / np.tan(np.pi / 2 * np.sqrt(gh / gl))
    return (g1 + g2 - 3 * g3**2 / g2
            + 3 * g3**2 / (np.pi * g2**2) * np.sqrt(gl * gh) * cot)


def subband_term(n, g1, g2, g3):
    """Contribution of light-hole subband n (even) to m0/m."""
    gh, gl = g1 - 2 * g2, g1 + 2 * g2
    return -192 * g3**2 / np.pi**2 * n**2 / ((n**2 - 1)**2 * (gl * n**2 - gh))


def four_band(g1, g2, g3):
    """Tensor T[i][j] of H = KIN sum_ij T_ij k_i k_j from spin-3/2 matrices."""
    m = np.array([1.5, 0.5, -0.5, -1.5])
    up = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
    J = [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]
    T = [[-g3 * (J[i] @ J[j] + J[j] @ J[i]) for j in range(3)] for i in range(3)]
    for i in range(3):
        T[i][i] = (g1 + 2.5 * g2) * np.eye(4) - 2 * g2 * J[i] @ J[i]
    return T, np.zeros((4, 4))


def six_band(g1, g2, g3, split):
    """Same tensor from p orbitals times spin, with spin-orbit splitting in eV."""
    unit = np.eye(3)
    T = [[None] * 3 for _ in range(3)]
    for i in range(3):
        for j in range(3):
            pair = np.outer(unit[i], unit[j])
            orb = 3 * g3 * (pair + pair.T)
            if i == j:
                orb = (g1 - 2 * g2) * unit + 6 * g2 * pair
            T[i][j] = np.kron(orb, np.eye(2))
    pauli = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
    ls = np.zeros((6, 6), complex)
    for i in range(3):
        L = np.zeros((3, 3), complex)
        a, b = (i + 1) % 3, (i + 2) % 3
        L[a, b], L[b, a] = -1j, 1j
        ls += np.kron(L, pauli[i])
    return T, split / 3 * (np.eye(6) - ls)


def ground_doublet(k, angle, model, box, count=22, edges=None, potential=None):
    """Mean energy of the two lowest states at in-plane wavevector k."""
    T, constant = model
    edges = [-box / 2, box / 2] if edges is None else edges
    x, w = leg.leggauss(count + 6)
    z = np.concatenate([(a + b) / 2 + (b - a) / 2 * x
                        for a, b in zip(edges[:-1], edges[1:])])
    wt = np.concatenate([(b - a) / 2 * w for a, b in zip(edges[:-1], edges[1:])])
    s = 2 * z / box
    P = leg.legvander(s, count + 1).T
    dP = leg.legval(s, leg.legder(np.eye(count + 2))) * 2 / box
    norm = 1 / np.sqrt(4 * np.arange(count) + 6)
    f = (P[2:] - P[:-2]) * norm[:, None]
    df = (dP[2:] - dP[:-2]) * norm[:, None]
    overlap, stiff = (f * wt) @ f.T, (df * wt) @ df.T
    grad = (f * wt) @ df.T
    momentum = -0.5j * (grad - grad.T)
    kx, ky = k * np.cos(angle), k * np.sin(angle)
    plane = kx**2 * T[0][0] + ky**2 * T[1][1] + kx * ky * (T[0][1] + T[1][0])
    mixed = kx * (T[0][2] + T[2][0]) + ky * (T[1][2] + T[2][1])
    H = KIN * (np.kron(stiff, T[2][2]) + np.kron(momentum, mixed)
               + np.kron(overlap, plane)) + np.kron(overlap, constant)
    eye = np.eye(len(constant))
    if potential is not None:
        H = H + np.kron((f * wt * potential(z)) @ f.T, eye)
    return eigh(H, np.kron(overlap, eye), eigvals_only=True,
                subset_by_index=[0, 1]).mean()


def numerical_inverse_mass(model, box, angle=0.0, **options):
    """Curvature at k = 0, with the quartic term removed by extrapolation."""
    k = 0.05 / box
    e0, e1, e2 = [ground_doublet(q, angle, model, box, **options)
                  for q in (0.0, k, 2 * k)]
    c1, c2 = (e1 - e0) / (KIN * k**2), (e2 - e0) / (KIN * 4 * k**2)
    return (4 * c1 - c2) / 3


# Rough rounded parameters: g1, g2, g3 and spin-orbit splitting in eV.
materials = {"GaAs": ((7.0, 2.1, 2.9), 0.34),
             "Ge": ((13.4, 4.2, 5.7), 0.29),
             "Si": ((4.3, 0.34, 1.45), 0.044)}
width = 10.0

# Derivative matrix elements between hard-wall states, including parity.
for n in range(2, 8):
    value = quad(lambda z: 2 / width * np.sin(n * np.pi * z / width)
                 * np.pi / width * np.cos(np.pi * z / width), 0, width)[0]
    expected = 4 * n / (width * (n**2 - 1)) if n % 2 == 0 else 0.0
    assert abs(value - expected) < 1e-10

# Partial fractions and the two sums over even integers.
X, R = sp.symbols("X R")
assert sp.simplify(X / ((X - 1)**2 * (X - R)) - 1 / ((1 - R) * (X - 1)**2)
                   - R / (1 - R)**2 * (1 / (X - R) - 1 / (X - 1))) == 0
for a in (0.3, 0.5, 0.85):
    total = mp.nsum(lambda j: 1 / (4 * j**2 - mp.mpf(a)**2), [1, mp.inf])
    assert abs(total - (1 / (2 * a**2) - mp.pi * mp.cot(mp.pi * a / 2) / (4 * a))) < 1e-9
total = mp.nsum(lambda j: 1 / (4 * j**2 - 1)**2, [1, mp.inf])
assert abs(total - (mp.pi**2 - 8) / 16) < 1e-9

# Sum, closed form and full diagonalization.
even = np.arange(2, 4002, 2, dtype=float)
four_numeric = {}
for name, (g, split) in materials.items():
    closed = closed_inverse_mass(*g)
    assert abs(g[0] + g[1] + subband_term(even, *g).sum() - closed) < 1e-7
    for angle in (0.0, np.pi / 9, np.pi / 4):
        value = numerical_inverse_mass(four_band(*g), width, angle)
        assert abs(value / closed - 1) < 2e-4, (name, angle, value, closed)
    four_numeric[name] = value
    large_split = numerical_inverse_mass(six_band(*g, 1000.0), width)
    assert abs(large_split / closed - 1) < 2e-3, (name, large_split, closed)

gaas, gaas_split = materials["GaAs"]
g1, g2, g3 = gaas
gh, gl = g1 - 2 * g2, g1 + 2 * g2
model = four_band(*gaas)
inverse = closed_inverse_mass(*gaas)
for other_width in (5.0, 20.0):
    assert abs(numerical_inverse_mass(model, other_width) / inverse - 1) < 2e-4
# Without gamma3 the order-k^2 coupling remains but must not change the mass.
assert abs(numerical_inverse_mass(four_band(g1, g2, 0.0), width) / (g1 + g2) - 1) < 2e-4

# Finite barriers, with the same band parameters in well and barrier.
barrier, outer = 0.15, 26.0
options = dict(edges=[-outer / 2, -width / 2, width / 2, outer / 2],
               potential=lambda z: barrier * (np.abs(z) > width / 2))
finite = numerical_inverse_mass(model, outer, count=60, **options)
coarse = numerical_inverse_mass(model, outer, count=44, **options)
assert abs(finite / coarse - 1) < 5e-3
finite_energy = ground_doublet(0.0, 0.0, model, outer, count=60, **options)
hard_energy = KIN * gh * (np.pi / width)**2


def matching(energy):
    q = np.sqrt(energy / (KIN * gh))
    return q * np.sin(q * width / 2) - np.sqrt((barrier - energy) / (KIN * gh)) * np.cos(q * width / 2)


root = brentq(matching, 1e-6, hard_energy)
assert abs(finite_energy / root - 1) < 2e-3

# Perpendicular field, and dispersion at the Fermi wavevector.
field_kv_cm = 20.0
field_v_nm = field_kv_cm * 1e3 / 1e7
in_field = numerical_inverse_mass(model, width, potential=lambda z: field_v_nm * z)
density_cm2 = 2e11
kf = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
bottom = ground_doublet(0.0, 0.0, model, width)
assert abs(bottom / hard_energy - 1) < 1e-8
parabolic = KIN * inverse * kf**2

print("hbar^2/2m0 = %.6f eV nm^2" % KIN)
print("GaAs, rough: gamma1, gamma2, gamma3 = %.2f, %.2f, %.2f" % gaas)
print("well width = %.1f nm" % width)
print("gamma_h = %.3f, gamma_l = %.3f, rho = %.4f" % (gh, gl, np.sqrt(gh / gl)))
print("HH1 edge = %.2f meV" % (1e3 * hard_energy))
print("HH2 edge = %.2f meV" % (4e3 * hard_energy))
for n in (1, 2, 4):
    print("LH%d edge = %.2f meV" % (n, 1e3 * KIN * gl * (n * np.pi / width)**2))
print("diagonal m0/m = %.4f, mass = %.4f m0" % (g1 + g2, 1 / (g1 + g2)))
for n in (2, 4, 6):
    print("LH%d contribution to m0/m = %.5f" % (n, subband_term(n, *gaas)))
correction = inverse - g1 - g2
print("all LH contributions to m0/m = %.5f" % correction)
print("share of LH2 in the correction = %.2f %%" % (100 * subband_term(2, *gaas) / correction))
print("closed-form term -3 g3^2/g2 = %.4f" % (-3 * g3**2 / g2))
print("closed-form cotangent term = %.4f" % (inverse - g1 - g2 + 3 * g3**2 / g2))
print("corrected m0/m = %.4f, mass = %.4f m0" % (inverse, 1 / inverse))
print("corrected mass = %.4e kg" % (const.m_e / inverse))
print("mass increase over diagonal value = %.1f %%" % (100 * ((g1 + g2) / inverse - 1)))
print("four-band diagonalization, [110]: m0/m = %.4f" % four_numeric["GaAs"])
for name, (g, split) in materials.items():
    six = numerical_inverse_mass(six_band(*g, split), width)
    print("%s: gammas %.2f, %.2f, %.2f; splitting %.3f eV" % (name, *g, split))
    print("  diagonal %.4f, closed form %.4f, six-band %.4f m0"
          % (1 / (g[0] + g[1]), 1 / closed_inverse_mass(*g), 1 / six))
print("finite barrier %.2f eV: HH1 edge = %.2f meV" % (barrier, 1e3 * finite_energy))
print("finite barrier: mass = %.4f m0" % (1 / finite))
print("field %.0f kV/cm: mass = %.4f m0" % (field_kv_cm, 1 / in_field))
print("field: potential drop across well = %.1f meV" % (1e3 * field_v_nm * width))
print("hole density = %.1e cm^-2, kF = %.4f nm^-1" % (density_cm2, kf))
print("parabolic energy at kF = %.3f meV" % (1e3 * parabolic))
for label, angle in (("[100]", 0.0), ("[110]", np.pi / 4)):
    energy = ground_doublet(kf, angle, model, width) - bottom
    step = 1e-3
    slope = (ground_doublet(kf + step, angle, model, width)
             - ground_doublet(kf - step, angle, model, width)) / (2 * step)
    print("%s at kF: energy = %.3f meV, hbar k/v = %.4f m0"
          % (label, 1e3 * energy, 2 * KIN * kf / slope))
for temperature in (4.0, 300.0):
    print("kT at %.0f K = %.3f meV" % (temperature, 1e3 * const.k * temperature / const.e))
print("HH1 to next subband = %.2f meV" % (1e3 * min(3 * hard_energy, hard_energy * (gl / gh - 1))))
print("tests ok")
```

Printed output:

```
hbar^2/2m0 = 0.038100 eV nm^2
GaAs, rough: gamma1, gamma2, gamma3 = 7.00, 2.10, 2.90
well width = 10.0 nm
gamma_h = 2.800, gamma_l = 11.200, rho = 0.5000
HH1 edge = 10.53 meV
HH2 edge = 42.12 meV
LH1 edge = 42.12 meV
LH2 edge = 168.46 meV
LH4 edge = 673.85 meV
diagonal m0/m = 9.1000, mass = 0.1099 m0
LH2 contribution to m0/m = -1.73127
LH4 contribution to m0/m = -0.06595
LH6 contribution to m0/m = -0.01201
all LH contributions to m0/m = -1.81624
share of LH2 in the correction = 95.32 %
closed-form term -3 g3^2/g2 = -12.0143
closed-form cotangent term = 10.1980
corrected m0/m = 7.2838, mass = 0.1373 m0
corrected mass = 1.2506e-31 kg
mass increase over diagonal value = 24.9 %
four-band diagonalization, [110]: m0/m = 7.2838
GaAs: gammas 7.00, 2.10, 2.90; splitting 0.340 eV
  diagonal 0.1099, closed form 0.1373, six-band 0.1376 m0
Ge: gammas 13.40, 4.20, 5.70; splitting 0.290 eV
  diagonal 0.0568, closed form 0.0714, six-band 0.0716 m0
Si: gammas 4.30, 0.34, 1.45; splitting 0.044 eV
  diagonal 0.2155, closed form 0.2877, six-band 0.3033 m0
finite barrier 0.15 eV: HH1 edge = 7.69 meV
finite barrier: mass = 0.1576 m0
field 20 kV/cm: mass = 0.1383 m0
field: potential drop across well = 20.0 meV
hole density = 2.0e+11 cm^-2, kF = 0.1121 nm^-1
parabolic energy at kF = 3.487 meV
[100] at kF: energy = 3.349 meV, hbar k/v = 0.1498 m0
[110] at kF: energy = 3.251 meV, hbar k/v = 0.1603 m0
kT at 4 K = 0.345 meV
kT at 300 K = 25.852 meV
HH1 to next subband = 31.59 meV
tests ok
```
